\section*{Spin splitting, zero moment and Brillouin-zone sums in altermagnets, part 2}

A collinear magnet without spin-orbit coupling or external field has a separate Hamiltonian $H_\sigma$ with real potential $v_\sigma$ for each spin $\sigma=\uparrow,\downarrow$ (or $\pm1$). Its bands $\varepsilon_{n\sigma}(\mathbf{k})$ are numbered by increasing energy and filled with the Fermi function $f$ at one chemical potential $\mu$. We ask how far one channel suffices.

An operation $g=\{R|\mathbf{t}\}$ acts as $g\mathbf{r}=R\mathbf{r}+\mathbf{t}$, with $R$ orthogonal. It is a swapping operation if it maps nuclei onto like nuclei and exchanges the densities $n_\uparrow$ and $n_\downarrow$. The spin-preserving operations $h=\{R_h|\mathbf{t}_h\}$ form the group $H$; all together form $G=H\cup gH$, and $g^2\in H$. With $(U_g\psi)(\mathbf{r})=\psi(g^{-1}\mathbf{r})$,
\begin{equation}
U_gH_\uparrow U_g^{-1}=H_\downarrow,\qquad U_gH_\downarrow U_g^{-1}=H_\uparrow .
\label{eq:conj}
\end{equation}
For reciprocal vectors $\mathbf{K}$, the plane-wave coefficients $c_\sigma$ and the energies obey
\begin{equation}
c_\downarrow\big(R(\mathbf{k}+\mathbf{K})\big)=e^{-iR(\mathbf{k}+\mathbf{K})\cdot\mathbf{t}}\,c_\uparrow(\mathbf{k}+\mathbf{K}).
\label{eq:coef}
\end{equation}
\begin{equation}
\varepsilon_{n\uparrow}(\mathbf{k})=\varepsilon_{n\downarrow}(R\mathbf{k}),\qquad
\varepsilon_{n\downarrow}(\mathbf{k})=\varepsilon_{n\uparrow}(R\mathbf{k}).
\label{eq:main}
\end{equation}
Within one channel $\varepsilon_{n\sigma}(R_h\mathbf{k})=\varepsilon_{n\sigma}(\mathbf{k})$, and reality of $H_\sigma$ gives
\begin{equation}
\varepsilon_{n\sigma}(-\mathbf{k})=\varepsilon_{n\sigma}(\mathbf{k}),
\label{eq:real}
\end{equation}
so $\Delta_n=\varepsilon_{n\uparrow}-\varepsilon_{n\downarrow}$ satisfies
\begin{equation}
\Delta_n(R\mathbf{k})=\varepsilon_{n\uparrow}(R\mathbf{k})-\varepsilon_{n\downarrow}(R\mathbf{k})=\varepsilon_{n\downarrow}(\mathbf{k})-\varepsilon_{n\uparrow}(\mathbf{k})=-\Delta_n(\mathbf{k}),\qquad
\Delta_n(-\mathbf{k})=\Delta_n(\mathbf{k}).
\label{eq:odd}
\end{equation}
It vanishes at the nodes $R\mathbf{k}=\pm\mathbf{k}+\mathbf{K}$. If some swapping operation has $R=\pm1$, the bands are spin degenerate everywhere; otherwise splitting is allowed (an altermagnet). On a square lattice where $R$ exchanges $x$ and $y$ and the axis mirrors preserve the spins, the splitting at small $\mathbf{k}$ is
\begin{equation}
\Delta(\mathbf{k})\simeq\alpha\,(k_x^2-k_y^2).
\label{eq:form}
\end{equation}
With $\langle\cdot\rangle$ the average over a reciprocal primitive cell and $F$ any function of energy,
\begin{equation}
\big\langle F(\varepsilon_{n\downarrow}(\mathbf{k}))\big\rangle=\big\langle F(\varepsilon_{n\downarrow}(R\mathbf{k}'))\big\rangle=\big\langle F(\varepsilon_{n\uparrow}(\mathbf{k}'))\big\rangle .
\label{eq:avg}
\end{equation}
Hence the electron numbers per cell agree, $N_\uparrow=N_\downarrow$. For Bloch states $\psi_{n\mathbf{k}\sigma}$ normalized in one cell,
\begin{equation}
n_\downarrow(g\mathbf{r})=\sum_n\big\langle f(\varepsilon_{n\uparrow}(\mathbf{k}))\,|\psi_{n\mathbf{k}\uparrow}(g^{-1}g\mathbf{r})|^2\big\rangle=n_\uparrow(\mathbf{r}).
\label{eq:dens}
\end{equation}

\subsection{Which irreducible zone}

Let $P_H$ be the group generated by the point parts of $H$ and by $-1$, and $P_G$ the same for $G$. A single channel is invariant under $P_H$. Its sums can be restricted to one representative of each $P_H$ orbit of mesh points, weighted by the orbit size; we call this set IBZ($H$). Quantities that are not invariant term by term are restored by averaging over the operations. For the density, the contribution $\rho_{\mathbf{k}}(\mathbf{r})=\sum_nf|\psi_{n\mathbf{k}\uparrow}|^2$ satisfies $\rho_{R_h\mathbf{k}}(\mathbf{r})=\rho_{\mathbf{k}}(h^{-1}\mathbf{r})$ and $\rho_{-\mathbf{k}}=\rho_{\mathbf{k}}$, so the weighted sum over IBZ($H$) is averaged over $h^{-1}\mathbf{r}$, with one $h$ for each point part.

We have $P_G=P_H\cup RP_H$. If $R\in P_H$, then $R=\pm R_h$ for some $h\in H$, and $h^{-1}g$ is a swapping operation with point part $\pm1$. Conversely, a swapping operation $gh$ with $RR_h=\pm1$ puts $R$ in $P_H$. Hence $P_G=P_H$ exactly in the spin-degenerate case, while in the altermagnetic case $P_G$ is twice as large as $P_H$ and IBZ($G$) is half of IBZ($H$), up to boundary points.

To see what may be summed over the smaller set, split the up-spin integrand:
\begin{equation}
F(\varepsilon_\uparrow)=\mathcal{S}+\mathcal{A},\qquad
\mathcal{S}=\tfrac12[F(\varepsilon_\uparrow)+F(\varepsilon_\downarrow)],\qquad
\mathcal{A}=\tfrac12[F(\varepsilon_\uparrow)-F(\varepsilon_\downarrow)].
\end{equation}
By \eqref{eq:main}, $\mathcal{S}(R\mathbf{k})=\mathcal{S}(\mathbf{k})$ and $\mathcal{A}(R\mathbf{k})=-\mathcal{A}(\mathbf{k})$. The even part is invariant under all of $P_G$, so its weighted sum over a wedge $W={}$IBZ($G$) equals its zone average, which is $\langle F(\varepsilon_\uparrow)\rangle$ by \eqref{eq:avg}. The odd part averages to zero over the zone, by cancellation between $W$ and $RW$, but not over $W$ alone:
\begin{equation}
\langle F(\varepsilon_\uparrow)\rangle_W=\langle F(\varepsilon_\uparrow)\rangle+\langle\mathcal{A}\rangle_W .
\label{eq:wrong}
\end{equation}
Two schemes are therefore correct: one channel on IBZ($H$), or both channels on IBZ($G$) for spin-summed quantities. They hold the same information, because the down states on $W$ are the images of the up states on $RW$. One channel on IBZ($G$) uses the swapping symmetry twice and carries the error $\langle\mathcal{A}\rangle_W$, which tends to a wedge integral as the mesh is refined. Symmetry does not force that integral to vanish, although it can vanish in special cases, for instance for $F=f$ in an insulator as $T\to0$, where $\mathcal{A}=0$ at every $\mathbf{k}$. In an altermagnet the swapping symmetry saves a factor of two, once, relative to both channels on IBZ($H$).

\subsection{Tensors are rotated, not doubled}

Differentiate $\varepsilon_{n\uparrow}(\mathbf{k})=\varepsilon_{n\downarrow}(R\mathbf{k})$ by the chain rule: $\partial_a\varepsilon_{n\uparrow}(\mathbf{k})=\sum_bR_{ba}(\partial_b\varepsilon_{n\downarrow})(R\mathbf{k})$. This reads $\nabla\varepsilon_\uparrow(\mathbf{k})=R^T(\nabla\varepsilon_\downarrow)(R\mathbf{k})$, and multiplying by $R$ gives $(\nabla\varepsilon_\downarrow)(R\mathbf{k})=R\,\nabla\varepsilon_\uparrow(\mathbf{k})$. Define
\begin{equation}
S_\sigma^{ab}=\sum_n\Big\langle\partial_a\varepsilon_{n\sigma}\,\partial_b\varepsilon_{n\sigma}\,\big(-f'(\varepsilon_{n\sigma})\big)\Big\rangle .
\label{eq:S}
\end{equation}
Substituting $\mathbf{k}=R\mathbf{k}'$ in $S_\downarrow$ leaves $f'$ equal to its up-spin value and puts one $R$ on each gradient:
\begin{equation}
S_\downarrow^{ab}=\sum_{cd}R_{ac}R_{bd}\,S_\uparrow^{cd},\qquad S_\downarrow=R\,S_\uparrow R^T .
\label{eq:Srot}
\end{equation}
The tensor $S_\sigma$ is the kernel of the Boltzmann conductivity. For charge $-e$ in a field $\mathbf{E}$, $\hbar\dot{\mathbf{k}}=-e\mathbf{E}$. With a constant relaxation time $\tau$, the steady state to first order in $\mathbf{E}$ obeys $\dot{\mathbf{k}}\cdot\nabla_{\mathbf{k}}f=-\delta f/\tau$, so $\delta f=(e\tau/\hbar)\,\mathbf{E}\cdot\nabla\varepsilon\,f'$. With velocity $\nabla\varepsilon/\hbar$ and cell volume $V_c$, the current density of one channel is
\begin{equation}
\mathbf{j}_\sigma=-\frac{e}{V_c}\sum_n\Big\langle\frac{\nabla\varepsilon_{n\sigma}}{\hbar}\,\delta f\Big\rangle=\frac{e^2\tau}{\hbar^2V_c}\,S_\sigma\mathbf{E}.
\label{eq:j}
\end{equation}
One channel still suffices, but the charge response is $S_\uparrow+RS_\uparrow R^T$, and the difference $S_\uparrow-RS_\uparrow R^T$ can be nonzero although the moment vanishes.

\subsection{A check with very little symmetry}

The general results are tested on a two-dimensional plane-wave crystal in atomic units, with a square cell of side $a=6.0$ bohr. Gaussian wells at general positions carry a spin-dependent depth, and each has an image under $g$ with the spin-dependent part reversed. The operation is the glide $R:x\leftrightarrow y$, $\mathbf{t}=(0.6,0.4)\,a$. Its square is the translation $R\mathbf{t}+\mathbf{t}=(0.4+0.6,\,0.6+0.4)\,a=(1,1)\,a$, a lattice vector, as $g^2\in H$ requires. At $\mathbf{k}=(0.31,0.12)\,2\pi/a$ the lowest up level is $-0.239433$ Ha, the lowest down level at the same $\mathbf{k}$ is $-0.240344$ Ha, and the lowest down level at $R\mathbf{k}$ is $-0.239433$ Ha. The splitting is $-0.239433+0.240344=+0.000911$ Ha in the first band and $0.016384-0.021315=-0.004931$ Ha in the second, so its sign is not tied to the spin label alone.

The normalized vector built from \eqref{eq:coef} solves the down-spin equation with a residual norm of $10^{-14}$ Ha; without the phase the residual is $0.326$ Ha. The program also asserts \eqref{eq:real}, \eqref{eq:odd}, the nodes on $k_x=\pm k_y$, degeneracy when $g$ is replaced by a translation or an inversion, and \eqref{eq:dens} at random points, with $N_\uparrow=N_\downarrow=1.466782$ on a $4\times4$ mesh. Scaling the exchange part of the images by $0.8$ removes the symmetry, and the lowest levels then violate \eqref{eq:main} by up to $0.0278$ Ha.

\section{Second half: a $d$-wave altermagnet model}

\subsection{Symbols and results carried over}

A swapping operation $g=\{R|\mathbf{t}\}$ exchanges the potentials of the two spin channels of a collinear magnet without spin-orbit coupling. $H$ is the group of spin-preserving operations and $G=H\cup gH$. Brackets $\langle\cdot\rangle$ denote the zone average and $f$ the Fermi function at a common $\mu$. The results used below are $\varepsilon_{n\uparrow}(\mathbf{k})=\varepsilon_{n\downarrow}(R\mathbf{k})$; the oddness $\Delta_n(R\mathbf{k})=-\Delta_n(\mathbf{k})$ of $\Delta_n=\varepsilon_{n\uparrow}-\varepsilon_{n\downarrow}$; $N_\uparrow=N_\downarrow$ on any $R$-invariant mesh; the validity of one channel on IBZ($H$) or both on IBZ($G$), with the error \eqref{eq:wrong} for one channel on IBZ($G$); and $S_\downarrow=RS_\uparrow R^T$ for the transport kernel \eqref{eq:S}.

\subsection{The model}

Take a square lattice with lattice constant $a=1$ and two sites per cell, A at $(0,0)$ and B at $(\tfrac12,\tfrac12)$, with one real orbital each. An electron hops between neighbouring A and B sites with amplitude $-t$. Between A sites it hops with $-t_1$ along $x$ and $-t_2$ along $y$; between B sites the two are exchanged, $-t_2$ along $x$ and $-t_1$ along $y$. Such a pattern arises when the surroundings of B are those of A turned by a right angle. The exchange potential is $-\sigma M$ on A and $+\sigma M$ on B, with $M>0$, so that up electrons prefer A.

With Bloch sums whose phases refer to the site positions, $H_{ij}(\mathbf{k})$ is the sum of amplitude times $e^{i\mathbf{k}\cdot\mathbf{d}}$ over hops $\mathbf{d}$ from site $i$ to sites of type $j$. The four A--B hops are $(\pm\tfrac12,\pm\tfrac12)$, and their sum factorizes:
\begin{equation}
\gamma=-t\,\big(e^{ik_x/2}+e^{-ik_x/2}\big)\big(e^{ik_y/2}+e^{-ik_y/2}\big)=-4t\cos\frac{k_x}{2}\cos\frac{k_y}{2}.
\end{equation}
The diagonal hopping terms are
\begin{equation}
h_A=-2t_1\cos k_x-2t_2\cos k_y,\qquad h_B=-2t_2\cos k_x-2t_1\cos k_y .
\end{equation}
Their half-sum and half-difference are
\begin{align}
\varepsilon_0&=\tfrac12(h_A+h_B)=-(t_1+t_2)(\cos k_x+\cos k_y),\\
\delta&=\tfrac12(h_A-h_B)=-(t_1-t_2)(\cos k_x-\cos k_y).
\end{align}
With Pauli matrices $\tau_x,\tau_z$ acting on the site index ($\tau_z=+1$ on A),
\begin{equation}
H_\sigma(\mathbf{k})=\varepsilon_0+\gamma\,\tau_x+(\delta-\sigma M)\,\tau_z .
\label{eq:Hk}
\end{equation}
Because $\tau_x^2=\tau_z^2=1$ and $\tau_x\tau_z+\tau_z\tau_x=0$, the traceless part $h=H_\sigma-\varepsilon_0$ squares to $r_\sigma^2$ times the unit matrix, so
\begin{equation}
E_{\sigma\pm}=\varepsilon_0\pm r_\sigma,\qquad r_\sigma=\sqrt{\gamma^2+(\delta-\sigma M)^2}.
\label{eq:E}
\end{equation}
The projector on the band $\pm$ is $\tfrac12(1\pm h/r_\sigma)$, as squaring it confirms, and its diagonal elements are the site weights $w_{A}=\tfrac12[1\pm(\delta-\sigma M)/r_\sigma]$ and $w_B=1-w_A$. A shift of $k_x$ or $k_y$ by $2\pi$ reverses the sign of $\gamma$, which changes neither energies nor weights, so both are periodic. Formula \eqref{eq:E} is tested against the spectrum of the hopping matrix on a finite real-space torus.

\subsection{Its symmetry}

The identity, the mirrors $x\to-x$ and $y\to-y$ and their product, the twofold rotation, map A to A and B to B and keep the direction of each bond. They are the point operations of $H$, forming the group $C_{2v}$, which already contains $-1$. The other four operations of the square, the rotations by $\pm\pi/2$ and the two diagonal mirrors, exchange the $x$ and $y$ directions. Combine one of them with $\mathbf{t}=(\tfrac12,\tfrac12)$. An A site goes to a point with half-integer coordinates, a B site. A B site goes to $R(\tfrac12,\tfrac12)+(\tfrac12,\tfrac12)$ plus a lattice vector, which has integer coordinates, an A site. An $x$ bond of A ($t_1$) becomes a $y$ bond of B ($t_1$), and a $y$ bond of A ($t_2$) becomes an $x$ bond of B ($t_2$). The hopping is preserved and the exchange potential is reversed, so these four are swapping operations. A search over all point operations of the square with and without $\mathbf{t}$ on the torus finds 4 spin-preserving and 4 swapping operations, the ones just listed.

In $\mathbf{k}$ space each of the four exchanges $\cos k_x$ with $\cos k_y$, and likewise the half-angle cosines, so $\varepsilon_0$ and $\gamma$ are unchanged and $\delta\to-\delta$. Using $\tau_x\tau_z\tau_x=-\tau_z$,
\begin{equation}
H_\downarrow(R\mathbf{k})=\varepsilon_0+\gamma\tau_x+(-\delta+M)\tau_z=\tau_x\,H_\uparrow(\mathbf{k})\,\tau_x .
\label{eq:taux}
\end{equation}
This is \eqref{eq:conj} for the model. It gives $E_{\downarrow\pm}(R\mathbf{k})=E_{\uparrow\pm}(\mathbf{k})$, and since $\tau_x$ exchanges the sites, the weight on B of a down state at $R\mathbf{k}$ equals the weight on A of the up state at $\mathbf{k}$. Averaging over the zone gives $n_{B\downarrow}=n_{A\uparrow}$ and $n_{A\downarrow}=n_{B\uparrow}$, the lattice form of \eqref{eq:dens}. None of the four has $R=\pm1$, so splitting is allowed. For $t_1=t_2$ the pure translation by $(\tfrac12,\tfrac12)$ becomes a swapping operation, $\delta$ vanishes identically, and the model is the N\'eel antiferromagnet with degenerate spins.

\subsection{The splitting}

For the lower band $\Delta_-=E_{\uparrow-}-E_{\downarrow-}=r_\downarrow-r_\uparrow$. Multiply and divide by $r_\uparrow+r_\downarrow$, and use $r_\downarrow^2-r_\uparrow^2=(\delta+M)^2-(\delta-M)^2=4\delta M$:
\begin{equation}
\Delta_-(\mathbf{k})=\frac{4\,\delta\,M}{r_\uparrow+r_\downarrow},\qquad\Delta_+=-\Delta_- .
\label{eq:split}
\end{equation}
The opposite sign in the upper band follows from $\operatorname{tr}H_\uparrow=\operatorname{tr}H_\downarrow=2\varepsilon_0$ and is a property of this model. The splitting needs both the magnetic order $M$ and the structural anisotropy $t_1-t_2$, and it is odd in each, because reversing either sign exchanges $r_\uparrow$ and $r_\downarrow$. It vanishes where $\cos k_x=\cos k_y$, that is on $k_x=\pm k_y$ modulo $2\pi$. These are the fixed lines of the diagonal mirrors, so the model has the symmetry-enforced nodes and no others.

Near the zone centre, $\cos k\simeq1-k^2/2$ gives $\delta\simeq\tfrac12(t_1-t_2)(k_x^2-k_y^2)$. Since $\delta$ is already of second order, the denominator is needed only at $\mathbf{k}=0$, where $\gamma=-4t$ and $r_\uparrow=r_\downarrow=\sqrt{16t^2+M^2}$. Then
\begin{equation}
\Delta_-\simeq\frac{4M\cdot\tfrac12(t_1-t_2)(k_x^2-k_y^2)}{2\sqrt{16t^2+M^2}}=\alpha\,k^2\cos2\phi,\qquad
\alpha=\frac{(t_1-t_2)\,M}{\sqrt{16t^2+M^2}},
\label{eq:alpha}
\end{equation}
with $\phi$ the polar angle of $\mathbf{k}$ and relative corrections of order $k^2$. This is the form \eqref{eq:form}. The ratio $M/\sqrt{16t^2+M^2}$ is the sublattice polarization $w_A-w_B$ of the lower up state at $\mathbf{k}=0$. For $M\ll4t$ the coefficient is linear in $M$, $\alpha\to(t_1-t_2)M/4t$. For $M\gg4t$ each spin lives on its own sublattice, $\Delta_-\to h_A-h_B=2\delta$, and $\alpha\to t_1-t_2$ no longer depends on the exchange.

An upper bound follows from dropping $\gamma^2$ in the denominator: $r_\uparrow+r_\downarrow\ge|\delta-M|+|\delta+M|=2\max(|\delta|,M)$. Since $|\delta|M=\max\cdot\min$,
\begin{equation}
|\Delta_\pm|\le2\min(|\delta|,M),
\label{eq:bound}
\end{equation}
with equality where $\gamma=0$, on the zone edges $k_x=\pi$ or $k_y=\pi$. The largest $|\delta|$ is $2|t_1-t_2|$, reached at $\mathrm{X}=(\pi,0)$ and $\mathrm{Y}=(0,\pi)$, which lie on the edges. The bound is therefore attained, and the maximum splitting is $4|t_1-t_2|$ if $M\ge2|t_1-t_2|$ and $2M$ otherwise. In the first regime the largest splitting is set by the hopping anisotropy and does not grow with the exchange.

One channel suffices on IBZ($H$), with transport tensors rotated rather than doubled, and the two-site model has a $d$-wave splitting whose size is bounded by both the hopping anisotropy and the exchange. What remains is to put numbers to the model, including its zone sums and spin currents, and to examine broken symmetry, self-consistency and the terms that remove the result.
